# Valley repopulation and the inverse-temperature law of piezoresistance: verification in Python

```python
"""
Result under test: piezoresistance from valley repopulation.
For six <100> valleys, nondegenerate electrons and small stress X (tension > 0),
    pi11 = -(2/3) (K-1)/(2K+1) Xi_u / ((C11-C12) kT),  pi12 = -pi11/2,  pi44 = 0,
where (change of resistivity)/(resistivity) = pi * X,
    K      mobility ratio transverse/longitudinal = m_l/m_t,
    Xi_u   shear deformation potential, Xi_d dilation deformation potential,
    C11, C12, C44  elastic stiffnesses, kT thermal energy.
The formulas are compared with Boltzmann conductivities summed on a k grid, with
Fermi occupations, the chemical potential being solved for at fixed density.
Grid units: energy in eV, k in sqrt(m0 * 1 eV)/hbar, mass in m0, stress in GPa.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

KB = sc.k / sc.e
M_L, M_T = 0.9, 0.2
XI_U, XI_D = 9.0, 1.0
C11, C12, C44 = 160.0, 60.0, 80.0
K = M_L / M_T
ANISO = (K - 1) / (2 * K + 1)
GRID = 72
DILUTE = -12.0          # reduced Fermi level of a practically nondegenerate gas

AXES_100 = np.eye(3)
AXES_111 = np.array([[1, 1, 1], [-1, 1, 1], [1, -1, 1], [1, 1, -1]]) / np.sqrt(3)
X_DIR, Y_DIR = np.eye(3)[0], np.eye(3)[1]

STIFFNESS = np.diag([C11 - C12] * 3 + [C44] * 3)
STIFFNESS[:3, :3] += C12


def strain_from_stress(stress):
    """Solve Hooke's law for the strain tensor of a cubic crystal."""
    voigt = [stress[0, 0], stress[1, 1], stress[2, 2],
             stress[1, 2], stress[0, 2], stress[0, 1]]
    e1, e2, e3, g4, g5, g6 = np.linalg.solve(STIFFNESS, voigt)
    return np.array([[e1, g6 / 2, g5 / 2], [g6 / 2, e2, g4 / 2], [g5 / 2, g4 / 2, e3]])


def valley_tables(axes, kT, power):
    """Energy, velocity and relaxation time E**power on half of k space."""
    half = 6.8 * np.sqrt(kT)
    step = 2 * half / GRID
    line = (np.arange(GRID) + 0.5) * step - half
    mesh = np.meshgrid(line, line, line[line > 0], indexing="ij")
    k = np.stack([m.ravel() for m in mesh], axis=1)
    tables = []
    for n in axes:
        inverse_mass = np.eye(3) / M_T + (1 / M_L - 1 / M_T) * np.outer(n, n)
        velocity = k @ inverse_mass
        energy = 0.5 * np.sum(k * velocity, axis=1)
        tables.append((energy, velocity, energy**power))
    return tables, step


def strained_state(axes, tables, kT, eta, stress):
    """Resistivity tensor and valley fractions at the unstrained density."""
    strain = strain_from_stress(stress)
    shifts = [XI_D * np.trace(strain) + XI_U * n @ strain @ n for n in axes]
    target = sum(expit(eta - e / kT).sum() for e, _, _ in tables)

    def counts(mu):
        return np.array([expit((mu - s - t[0]) / kT).sum()
                         for s, t in zip(shifts, tables)])

    mu = brentq(lambda m: np.log(counts(m).sum() / target),
                eta * kT - 0.1, eta * kT + 0.1, xtol=1e-13)
    sigma = np.zeros((3, 3))
    for s, (energy, velocity, tau) in zip(shifts, tables):
        f = expit((mu - s - energy) / kT)
        weight = tau * f * (1 - f) / kT
        sigma += (velocity * weight[:, None]).T @ velocity
    return np.linalg.inv(sigma), counts(mu) / target


def grid_coefficient(axes, tables, kT, eta, stress_shape, a, b):
    """Central difference in stress of a.rho.b, relative to the unstrained rho."""
    h = 0.002
    plus = strained_state(axes, tables, kT, eta, h * stress_shape)[0]
    minus = strained_state(axes, tables, kT, eta, -h * stress_shape)[0]
    return (a @ (plus - minus) @ b) / (2 * h) / (a @ (plus + minus) @ a / 2)


def pi11_formula(kT):
    return -(2 / 3) * ANISO * XI_U / ((C11 - C12) * kT)


def close(value, expected, rel):
    return abs(value - expected) <= rel * abs(expected)


uniaxial_x = np.outer(X_DIR, X_DIR)
shear_xy = np.outer(X_DIR, Y_DIR) + np.outer(Y_DIR, X_DIR)
kT300 = KB * 300.0

print(f"masses m_l, m_t = {M_L}, {M_T} m0; K = {K:.3f}; (K-1)/(2K+1) = {ANISO:.4f}")
print(f"Xi_u = {XI_U} eV, Xi_d = {XI_D} eV")
print(f"C11, C12, C44 = {C11}, {C12}, {C44} GPa")
print(f"kT at 300 K = {1e3 * kT300:.3f} meV")

# Inverse-temperature law, from the full transport sum at each temperature.
for temperature in (200.0, 300.0, 400.0):
    kT = KB * temperature
    tab, _ = valley_tables(AXES_100, kT, -0.5)
    numeric = grid_coefficient(AXES_100, tab, kT, DILUTE, uniaxial_x, X_DIR, X_DIR)
    assert close(numeric, pi11_formula(kT), 1e-3)
    print(f"T = {temperature:.0f} K: pi11 formula {pi11_formula(kT):.4f}, "
          f"k grid {numeric:.4f} 1/GPa")

# The energy dependence of the relaxation time must not matter.
tab, _ = valley_tables(AXES_100, kT300, 0.5)
other_tau = grid_coefficient(AXES_100, tab, kT300, DILUTE, uniaxial_x, X_DIR, X_DIR)
assert close(other_tau, pi11_formula(kT300), 1e-3)
print(f"pi11 at 300 K with tau ~ E^(+1/2), k grid = {other_tau:.4f} 1/GPa")

# Transverse and shear coefficients, and other stress directions.
tables, step = valley_tables(AXES_100, kT300, -0.5)
pi11 = pi11_formula(kT300)
pi12 = grid_coefficient(AXES_100, tables, kT300, DILUTE, uniaxial_x, Y_DIR, Y_DIR)
pi44 = grid_coefficient(AXES_100, tables, kT300, DILUTE, shear_xy, X_DIR, Y_DIR)
assert close(pi12, -pi11 / 2, 1e-3)
assert abs(pi44) < 1e-6
print(f"pi11 at 300 K = {pi11 * 100:.1f} x 1e-11 1/Pa")
print(f"pi12 at 300 K: formula {-pi11 / 2:.4f}, k grid {pi12:.4f} 1/GPa")
print(f"pi44 at 300 K, <100> valleys, k grid: |pi44| = {abs(pi44):.1e} 1/GPa")
d110 = np.array([1, 1, 0]) / np.sqrt(2)
d111 = np.array([1, 1, 1]) / np.sqrt(3)
long110 = grid_coefficient(AXES_100, tables, kT300, DILUTE,
                           np.outer(d110, d110), d110, d110)
long111 = grid_coefficient(AXES_100, tables, kT300, DILUTE,
                           np.outer(d111, d111), d111, d111)
assert close(long110, pi11 / 4, 1e-3)
assert abs(long111) < 1e-6
print(f"longitudinal [110]: formula {pi11 / 4:.4f}, k grid {long110:.4f} 1/GPa")
print(f"longitudinal [111], k grid: magnitude {abs(long111):.1e} 1/GPa")

# Valleys along <111>: only the shear coefficient survives.
tab111, _ = valley_tables(AXES_111, kT300, -0.5)
shear_formula = -ANISO * XI_U / (3 * C44 * kT300)
shear111 = grid_coefficient(AXES_111, tab111, kT300, DILUTE, shear_xy, X_DIR, Y_DIR)
assert close(shear111, shear_formula, 1e-3)
for probe in (X_DIR, Y_DIR):
    assert abs(grid_coefficient(AXES_111, tab111, kT300, DILUTE,
                                uniaxial_x, probe, probe)) < 1e-6
print(f"<111> valleys, pi44: formula {shear_formula:.4f}, "
      f"k grid {shear111:.4f} 1/GPa")


# Finite stress along [100].
def reduced_splitting(stress):
    return XI_U * stress / ((C11 - C12) * kT300)


def resistivity_ratio(u):
    return (2 * K + 1) * (np.exp(-u) + 2) / (3 * (np.exp(-u) + 2 * K))


rho0 = strained_state(AXES_100, tables, kT300, DILUTE, 0 * uniaxial_x)[0][0, 0]
grid_change = {}
print("300 K, stress along [100]; changes of resistivity in percent")
for stress in (0.01, -0.01, 0.1, 0.5, -0.5):
    u = reduced_splitting(stress)
    rho, fractions = strained_state(AXES_100, tables, kT300, DILUTE,
                                    stress * uniaxial_x)
    grid_change[stress] = rho[0, 0] / rho0 - 1
    boltzmann = np.array([np.exp(-u), 1, 1]) / (np.exp(-u) + 2)
    assert np.allclose(fractions, boltzmann, rtol=1e-4)
    assert close(grid_change[stress], resistivity_ratio(u) - 1, 1e-3)
    print(f"X = {1e3 * stress:.0f} MPa: u = {u:.4f}, linear {100 * pi11 * stress:.3f}, "
          f"all orders {100 * (resistivity_ratio(u) - 1):.3f}, "
          f"k grid {100 * grid_change[stress]:.3f}")
    if stress == 0.01:
        print(f"  splitting = {1e3 * u * kT300:.3f} meV")
        print(f"  linear population changes: x pair {-200 * u / 3:.3f} %, "
              f"y and z pairs {100 * u / 3:.3f} %")
        print(f"  fractions on k grid: x {fractions[0]:.5f}, y {fractions[1]:.5f}, "
              f"z {fractions[2]:.5f}")

# Leading departure from linearity, from the part even in stress.
u10 = reduced_splitting(0.01)
even_part = (grid_change[0.01] + grid_change[-0.01]) / 2
curvature = (2 * K - 1) / (2 * (2 * K + 1))
assert close(even_part / (-pi11 * 0.01 * u10), curvature, 5e-3)
print(f"relative departure from linearity per unit u: formula {curvature:.4f}, "
      f"k grid {even_part / (-pi11 * 0.01 * u10):.4f}")
tension_limit, compression_limit = (2 * K + 1) / (3 * K), (2 * K + 1) / 3
assert close(resistivity_ratio(40.0), tension_limit, 1e-9)
assert close(resistivity_ratio(-40.0), compression_limit, 1e-9)
print(f"limits of rho/rho0: tension {tension_limit:.4f}, "
      f"compression {compression_limit:.4f}")

# Degeneracy: reduction factor for tau ~ E^(-1/2), and the electron density.
print("300 K, loss of response with electron density (six valleys)")
k_unit = np.sqrt(sc.m_e * sc.e) / sc.hbar
dos_mass = (M_L * M_T**2) ** (1 / 3) * sc.m_e
for eta in (-4.0, -2.0, 0.0, 2.0, 3.0):
    factor = 1 / ((1 + np.exp(-eta)) * np.log1p(np.exp(eta)))
    numeric = grid_coefficient(AXES_100, tables, kT300, eta,
                               uniaxial_x, X_DIR, X_DIR) / pi11
    assert close(numeric, factor, 2e-3)
    occupied = expit(eta - tables[0][0] / kT300).sum()
    density_grid = 6 * 2 * 2 * occupied * (step * k_unit / (2 * np.pi)) ** 3
    fermi_integral = 2 / np.sqrt(np.pi) * quad(
        lambda y: 2 * y**2 * expit(eta - y**2), 0, 8)[0]
    density = 12 * (dos_mass * sc.k * 300 / (2 * np.pi * sc.hbar**2)) ** 1.5
    density *= fermi_integral
    assert close(density_grid, density, 1e-4)
    print(f"eta = {eta:.0f}: density {density * 1e-6:.3e} cm^-3, "
          f"P formula {factor:.4f}, k grid {numeric:.4f}")

print("tests ok")
```

Printed output:

```
masses m_l, m_t = 0.9, 0.2 m0; K = 4.500; (K-1)/(2K+1) = 0.3500
Xi_u = 9.0 eV, Xi_d = 1.0 eV
C11, C12, C44 = 160.0, 60.0, 80.0 GPa
kT at 300 K = 25.852 meV
T = 200 K: pi11 formula -1.2185, k grid -1.2186 1/GPa
T = 300 K: pi11 formula -0.8123, k grid -0.8124 1/GPa
T = 400 K: pi11 formula -0.6092, k grid -0.6093 1/GPa
pi11 at 300 K with tau ~ E^(+1/2), k grid = -0.8123 1/GPa
pi11 at 300 K = -81.2 x 1e-11 1/Pa
pi12 at 300 K: formula 0.4062, k grid 0.4062 1/GPa
pi44 at 300 K, <100> valleys, k grid: |pi44| = 0.0e+00 1/GPa
longitudinal [110]: formula -0.2031, k grid -0.2031 1/GPa
longitudinal [111], k grid: magnitude 5.9e-13 1/GPa
<111> valleys, pi44: formula -0.5077, k grid -0.5076 1/GPa
300 K, stress along [100]; changes of resistivity in percent
X = 10 MPa: u = 0.0348, linear -0.812, all orders -0.801, k grid -0.801
  splitting = 0.900 meV
  linear population changes: x pair -2.321 %, y and z pairs 1.160 %
  fractions on k grid: x 0.32564, y 0.33718, z 0.33718
X = -10 MPa: u = -0.0348, linear 0.812, all orders 0.824, k grid 0.824
X = 100 MPa: u = 0.3481, linear -8.123, all orders -7.068, k grid -7.069
X = 500 MPa: u = 1.7407, linear -40.616, all orders -20.970, k grid -20.972
X = -500 MPa: u = -1.7407, linear 40.616, all orders 74.616, k grid 74.635
relative departure from linearity per unit u: formula 0.4000, k grid 0.4001
limits of rho/rho0: tension 0.7407, compression 3.3333
300 K, loss of response with electron density (six valleys)
eta = -4: density 5.199e+17 cm^-3, P formula 0.9910, k grid 0.9911
eta = -2: density 3.694e+18 cm^-3, P formula 0.9391, k grid 0.9392
eta = 0: density 2.186e+19 cm^-3, P formula 0.7213, k grid 0.7213
eta = 2: density 8.067e+19 cm^-3, P formula 0.4141, k grid 0.4141
eta = 3: density 1.282e+20 cm^-3, P formula 0.3125, k grid 0.3125
tests ok
```
